# Coupled interface phonons of a silicon/SiO2/HfO2 stack and their decoupling: a program that tests the result

```python
"""Interface phonons of a silicon / SiO2 / HfO2 stack (nonretarded, undamped).

Result under test: with x = q*t (wave vector times SiO2 thickness),
  (es+ei)(ei+eh) = (ei-es)(ei-eh) exp(-2x)
has six branches. For distinct single-interface frequencies they decouple
at large x into roots of es+ei=0 and ei+eh=0, with shifts ~ exp(-2x).
For degenerate frequencies the splitting is ~ exp(-x) and mixing persists.
es, ei, eh: relative permittivities of silicon, SiO2, HfO2.
w: phonon energy in meV. S: dimensionless coupling strength to a charge at
the silicon surface. p0, pt: potentials at the two SiO2 interfaces.
The independent road is a finite-element diagonalization of Poisson's
equation coupled to the polar oscillators of both oxides.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as sc
from scipy.linalg import block_diag, eigh
from scipy.optimize import brentq
from scipy.special import wofz

ES = 11.7
# (high-frequency permittivity, [(oscillator strength, TO energy in meV)])
SILICA = (2.5, [(0.85, 56.0), (0.55, 138.0)])
HAFNIA = (5.0, [(15.4, 12.0), (1.6, 48.0)])


def eps(oxide, w):
    return oxide[0] + sum(d * a**2 / (a**2 - w**2) for d, a in oxide[1])


def slope(oxide, w):
    return sum(2 * w * d * a**2 / (a**2 - w**2)**2 for d, a in oxide[1])


def fraction(oxide):
    """Numerator and denominator as polynomials in (w / 100 meV)^2."""
    factors = [Polynomial([(a / 100)**2, -1.0]) for d, a in oxide[1]]
    den = factors[0] * factors[1]
    num = oxide[0] * den
    for j, (d, a) in enumerate(oxide[1]):
        num = num + d * (a / 100)**2 * factors[1 - j]
    return num, den


NI, DI = fraction(SILICA)
NH, DH = fraction(HAFNIA)


def energies(poly):
    r = poly.roots()
    assert np.max(np.abs(np.imag(r))) < 1e-7
    r = np.sort(np.real(r))
    assert r[0] > 0
    return 100 * np.sqrt(r)


def branches(x, es=ES, gate=1.0):
    """Six branch energies; gate multiplies the HfO2 surface response."""
    nh = gate * NH
    return energies((es * DI + NI) * (NI * DH + nh * DI)
                    - np.exp(-2 * x) * (NI - es * DI) * (NI * DH - nh * DI))


def potentials(x, w):
    ei, eh = eps(SILICA, w), eps(HAFNIA, w)
    return eh + ei / np.tanh(x), ei / np.sinh(x)


def strengths(x, w):
    p0, pt = potentials(x, w)
    di, dh = slope(SILICA, w), slope(HAFNIA, w)
    norm = (p0**2 + pt**2) * di / np.tanh(x) + pt**2 * dh
    norm = norm - 2 * p0 * pt * di / np.sinh(x)
    return 2 * p0**2 / (w * norm)


def finite_elements(x):
    """Interface-mode energies, strengths and pt/p0 by diagonalization."""
    far = 9 * np.linspace(0, 1, 121)**2
    mid = x * (1 - np.cos(np.pi * np.linspace(0, 1, 61))) / 2
    z = np.concatenate([-far[::-1], mid[1:], x + far[1:]])
    k = np.zeros((3, len(z), len(z)))
    for e, h in enumerate(np.diff(z)):
        layer = 0 if e < 120 else (1 if e < 180 else 2)
        k[layer, e:e + 2, e:e + 2] += (np.array([[1, -1], [-1, 1]]) / h
                                      + np.array([[2, 1], [1, 2]]) * h / 6)
    k = k[:, 1:-1, 1:-1]
    left, right = 119, 179
    k_inf = ES * k[0] + SILICA[0] * k[1] + HAFNIA[0] * k[2]
    columns, mass, spring = [], [], []
    for layer, oxide, nodes in ((1, SILICA, slice(left, right + 1)),
                                (2, HAFNIA, slice(right, None))):
        for d, a in oxide[1]:
            columns.append(k[layer][:, nodes])
            mass.append(k[layer][nodes, nodes] / (d * (a / 100)**2))
            spring.append(k[layer][nodes, nodes] / d)
    g = np.hstack(columns)
    a_mat = block_diag(*spring) + g.T @ np.linalg.solve(k_inf, g)
    lam, vec = eigh((a_mat + a_mat.T) / 2, block_diag(*mass))
    w = 100 * np.sqrt(lam)
    bulk = np.concatenate([energies(NI), energies(NH)])
    keep = np.min(np.abs(w[:, None] - bulk[None, :]), axis=1) > 1e-3
    assert keep.sum() == 6, "six interface modes expected"
    phi = -np.linalg.solve(k_inf, g @ vec[:, keep])
    return w[keep], phi[left]**2 / lam[keep], phi[right] / phi[left]


# --- secular equation and strengths against the diagonalization
err_w = err_s = 0.0
for x in (0.5, 1.0, 2.0, 4.0):
    w_fe, s_fe, ratio_fe = finite_elements(x)
    w = branches(x)
    s = strengths(x, w)
    err_w = max(err_w, np.max(np.abs(w - w_fe)))
    err_s = max(err_s, np.max(np.abs(s - s_fe)))
    # mesh error of second order in the element size
    assert np.allclose(w, w_fe, rtol=0, atol=0.02)
    assert np.allclose(s, s_fe, rtol=0.01, atol=1e-6)
    p0, pt = potentials(x, w)
    assert np.allclose(pt / p0, ratio_fe, rtol=0.02, atol=1e-4)

    def surface(ei, eh):
        th = np.tanh(x)
        return ES + ei * (eh + ei * th) / (ei + eh * th)
    total = (1 / surface(SILICA[0], HAFNIA[0])
             - 1 / surface(eps(SILICA, 0), eps(HAFNIA, 0)))
    assert abs(s.sum() / total - 1) < 1e-6
    # response of each branch to a small change at the silicon side
    step = 1e-3
    moved = (branches(x, ES + step) - branches(x, ES - step)) / (2 * step)
    assert np.allclose(moved, -s * w / 2, rtol=1e-3, atol=1e-7)

# --- single-interface modes and thin-layer limit
w_si = energies(ES * DI + NI)
w_hf = energies(NI * DH + NH * DI)
w_inf = np.concatenate([w_si, w_hf])
order = np.argsort(w_inf)
w_inf = w_inf[order]
is_si = order < 2
names = ["Si/SiO2" if flag else "SiO2/HfO2" for flag in is_si]
lo_silica = energies(NI)
w_thin = energies(ES * DH + NH)
w_zero = np.sort(np.concatenate([[a for d, a in SILICA[1]],
                                 lo_silica, w_thin]))
assert np.allclose(branches(1e-3), w_zero, rtol=0, atol=0.05)
assert np.allclose(w_fe, w_inf, rtol=0, atol=0.03)
grid = np.linspace(0.02, 6, 300)
all_w = np.array([branches(x) for x in grid])
min_gap = np.diff(all_w, axis=1).min()
assert min_gap > 0.1

# --- large-x laws for shifts, potentials and remote strength
ei, eh = eps(SILICA, w_inf), eps(HAFNIA, w_inf)
di, dh = slope(SILICA, w_inf), slope(HAFNIA, w_inf)
coef = np.where(is_si, 2 * ES * (ES + eh) / ((eh - ES) * di),
                2 * eh * (eh + ES) / ((ES - eh) * (di + dh)))
shift5 = branches(5.0) - w_inf
assert np.allclose(shift5 * np.exp(10), coef, rtol=0.01)
leak = np.where(is_si, 2 * ES / (ES - eh), 2 * eh / (eh - ES))
leak_fe = np.where(is_si, ratio_fe, 1 / ratio_fe) * np.exp(4.0)
assert np.allclose(leak_fe, leak, rtol=0.03)
s5 = strengths(5.0, branches(5.0))
s_law = 2 * leak**2 * np.exp(-10) / (w_inf * (di + dh))
assert np.allclose(s5[~is_si], s_law[~is_si], rtol=0.01)
s_single = 1 / (ES + SILICA[0]) - 1 / (ES + eps(SILICA, 0))
assert abs(s5[is_si].sum() / s_single - 1) < 2e-3

# --- product beyond which each branch is within 0.1 meV of its limit
x_dec = []
for j in range(6):
    def excess(x):
        return abs(branches(x)[j] - w_inf[j]) - 0.1
    x = 6.0
    while excess(x) < 0:
        x -= 0.05
        assert x > 0.1
    x_dec.append(brentq(excess, x, x + 0.05))
x_dec = np.array(x_dec)
assert np.allclose(x_dec, 0.5 * np.log(np.abs(coef) / 0.1), atol=0.2)

# --- hypothetical substrate that makes two single-interface modes equal
jd = int(np.where(~is_si & (eh > 0))[0][0])
es_deg, w_deg = eh[jd], w_inf[jd]


def degenerate_pair(x):
    w = branches(x, es_deg)
    return np.sort(w[np.argsort(np.abs(w - w_deg))[:2]])


def split_law(x):
    return 4 * es_deg * np.exp(-x) / np.sqrt(di[jd] * (di[jd] + dh[jd]))


pair = degenerate_pair(6.0)
assert abs((pair[1] - pair[0]) / split_law(6.0) - 1) < 0.02
p0, pt = potentials(6.0, pair)
mix_law = np.sqrt(di[jd] / (di[jd] + dh[jd]))
assert np.allclose(np.abs(pt / p0), mix_law, rtol=0.03)
assert (pt / p0)[0] * (pt / p0)[1] < 0

# --- electrons of the example
T, THICK, MASS, DENS = 300.0, 1.0, 0.19, 1e11
kt = sc.k * T
m = MASS * sc.m_e
mev = 1e-3 * sc.e
k_in = np.sqrt(2 * m * kt) / sc.hbar * 1e-9
k_out = np.sqrt(2 * m * (kt + w_si[0] * mev)) / sc.hbar * 1e-9
q_low, q_high = k_out - k_in, k_out + k_in
q = 0.5
x_ex = q * THICK
w_ex = branches(x_ex)
s_ex = strengths(x_ex, w_ex)


def density_response(q_si, energy, n):
    """Nondegenerate 2D electron response to a potential energy."""
    width = np.sqrt(2 * kt / m) * sc.hbar * q_si
    recoil = (sc.hbar * q_si)**2 / (2 * m)

    def kernel(y):
        return -1j * np.sqrt(np.pi) * wofz(y)
    return n / width * (kernel((energy - recoil) / width)
                        - kernel((energy + recoil) / width))


# direct momentum sum at a complex energy tests the closed response
qs, test_e = q * 1e9, (57 + 20j) * mev
kk = np.linspace(-8e9, 8e9, 40001)


def energy_of(k):
    return (sc.hbar * k)**2 / (2 * m)


f_k, f_kq = np.exp(-energy_of(kk) / kt), np.exp(-energy_of(kk + qs) / kt)
direct = np.sum((f_k - f_kq) / (test_e + energy_of(kk) - energy_of(kk + qs)))
direct = direct / np.sum(f_k)
assert abs(density_response(qs, test_e, 1.0) / direct - 1) < 1e-6

extra = np.abs(-sc.e**2 / (sc.epsilon_0 * qs)
               * density_response(qs, w_ex * mev, DENS * 1e4))
carrier_shift = np.max(extra * s_ex * w_ex / 2)
dens_equal = DENS * ES / extra.max()
dens_degenerate = 2 * m * kt / (np.pi * sc.hbar**2) * 1e-4
T_HF, WIDTH, CENTROID, DT = 3.0, 5.0, 1.5, 0.1
gate_shift = branches(x_ex, gate=1 / np.tanh(q * T_HF)) - w_ex
thick_shift = branches(q * (THICK + DT)) - w_ex
retard = ES * (w_ex[-1] * mev / (sc.hbar * sc.c * qs))**2


def row(values, digits=2):
    return " ".join(f"{v:.{digits}f}" for v in values)


print(f"Silicon permittivity (rough): {ES}")
for label, ox in (("SiO2", SILICA), ("HfO2", HAFNIA)):
    print(f"{label} permittivity static, high-freq:",
          f"{eps(ox, 0):.2f} {ox[0]:.2f}")
    print(f"{label} oscillator strengths:", row([d for d, a in ox[1]]))
    print(f"{label} TO energies (meV):", row([a for d, a in ox[1]], 1))
print("SiO2 LO energies (meV):", row(lo_silica))
print("Si/HfO2 energies without SiO2 (meV):", row(w_thin))
print("Branches, limit qt->0 (meV):", row(w_zero))
for x in (0.1, 0.5, 1.0, 2.0, 3.0, 4.0):
    print(f"Branches at qt={x} (meV):", row(branches(x)))
print("Branches, limit qt->inf (meV):", row(w_inf))
print("mode: eh, shift coef (meV), leak coef, qt for 0.1 meV")
for j in range(6):
    print(f" {j+1} {names[j]}: {eh[j]:.3f} {coef[j]:.3f}",
          f"{leak[j]:.3f} {x_dec[j]:.2f}")
for x in (0.5, 1.0, 2.0, 3.0):
    s = strengths(x, branches(x))
    print(f"1000*S at qt={x}:", row(1000 * s, 4),
          f"| branches to SiO2/HfO2: {100*s[~is_si].sum()/s.sum():.2f} %")
print(f"1000*S total, lone Si/SiO2 interface: {1000*s_single:.4f}")
print(f"Smallest branch gap, qt 0.02 to 6: {min_gap:.3f} meV")
print(f"Finite-element max difference: {err_w:.5f} meV, S {err_s:.1e}")
print(f"Degenerate case: es={es_deg:.4f}, w0={w_deg:.3f} meV")
for x in (3.0, 6.0):
    pr = degenerate_pair(x)
    print(f" splitting at qt={x}: {pr[1]-pr[0]:.4f} meV,",
          f"law {split_law(x):.4f} meV")
print(f" |pt/p0| at qt=6: {row(np.abs(pt/p0), 4)}, law {mix_law:.4f}")
print(f"Example: t={THICK} nm, T={T:.0f} K, mass={MASS} m_e, q={q} /nm")
print(f"Thermal-electron q, absorbing {w_si[0]:.1f} meV:",
      f"{q_low:.3f} to {q_high:.3f} /nm")
print(f"Corresponding qt: {q_low*THICK:.3f} to {q_high*THICK:.3f}")
print(f"SiO2 for all modes within 0.1 meV at q={q}/nm:",
      f"{x_dec.max()/q:.2f} nm")
print(f"Neglected, at qt={x_ex}:")
print(f" metal gate behind {T_HF} nm HfO2, max shift:",
      f"{np.abs(gate_shift).max():.3f} meV")
print(f" electron sheet at silicon surface, {DENS:.0e} /cm2, max shift: {carrier_shift:.3f} meV")
print(f" electron term / silicon permittivity: {extra.max()/ES:.3f}")
print(f" density making that ratio 1 (linear): {dens_equal:.2e} /cm2")
print(f" 2D degeneracy scale: {dens_degenerate:.2e} /cm2")
print(f" rough linewidth {WIDTH} meV / smallest gap:",
      f"{WIDTH/np.diff(w_ex).min():.2f}")
print(f" SiO2 thicker by {DT} nm, max shift:",
      f"{np.abs(thick_shift).max():.3f} meV")
print(f" strength factor at {CENTROID} nm depth: {np.exp(-2*q*CENTROID):.3f}")
print(f" retardation, es*(w/cq)^2: {retard:.1e}")
print("every check passed")
```

It prints:

```
Silicon permittivity (rough): 11.7
SiO2 permittivity static, high-freq: 3.90 2.50
SiO2 oscillator strengths: 0.85 0.55
SiO2 TO energies (meV): 56.0 138.0
HfO2 permittivity static, high-freq: 22.00 5.00
HfO2 oscillator strengths: 15.40 1.60
HfO2 TO energies (meV): 12.0 48.0
SiO2 LO energies (meV): 63.01 153.18
Si/HfO2 energies without SiO2 (meV): 16.24 50.38
Branches, limit qt->0 (meV): 16.24 50.38 56.00 63.01 138.00 153.18
Branches at qt=0.1 (meV): 16.76 50.51 56.20 62.66 138.23 151.40
Branches at qt=0.5 (meV): 17.88 50.82 56.82 61.69 139.05 147.22
Branches at qt=1.0 (meV): 18.37 50.96 57.25 61.10 139.81 144.97
Branches at qt=2.0 (meV): 18.60 51.03 57.53 60.74 140.51 143.57
Branches at qt=3.0 (meV): 18.64 51.04 57.57 60.69 140.65 143.33
Branches at qt=4.0 (meV): 18.64 51.04 57.58 60.68 140.67 143.30
Branches, limit qt->inf (meV): 18.64 51.04 57.58 60.68 140.68 143.29
mode: eh, shift coef (meV), leak coef, qt for 0.1 meV
 1 SiO2/HfO2: -4.016 -1.918 0.511 1.48
 2 SiO2/HfO2: -8.155 -0.564 0.821 0.88
 3 Si/SiO2: 0.656 -2.741 2.119 1.64
 4 SiO2/HfO2: 1.698 3.379 -0.340 1.75
 5 Si/SiO2: 4.676 -10.299 3.332 2.29
 6 SiO2/HfO2: 4.689 16.100 -1.338 2.53
1000*S at qt=0.5: 6.0889 1.9831 2.0758 0.3269 0.8822 1.1154 | branches to SiO2/HfO2: 76.28 %
1000*S at qt=1.0: 1.9819 0.7067 2.9615 0.2376 1.5486 0.9131 | branches to SiO2/HfO2: 45.98 %
1000*S at qt=2.0: 0.2530 0.0940 3.5302 0.0481 2.3866 0.2688 | branches to SiO2/HfO2: 10.09 %
1000*S at qt=3.0: 0.0340 0.0127 3.6216 0.0069 2.6359 0.0439 | branches to SiO2/HfO2: 1.53 %
1000*S total, lone Si/SiO2 interface: 6.3200
Smallest branch gap, qt 0.02 to 6: 2.616 meV
Finite-element max difference: 0.00040 meV, S 5.5e-07
Degenerate case: es=1.6984, w0=60.681 meV
 splitting at qt=3.0: 0.2793 meV, law 0.2792 meV
 splitting at qt=6.0: 0.0139 meV, law 0.0139 meV
 |pt/p0| at qt=6: 0.8998 0.8992, law 0.8995
Example: t=1.0 nm, T=300 K, mass=0.19 m_e, q=0.5 /nm
Thermal-electron q, absorbing 57.6 meV: 0.286 to 1.004 /nm
Corresponding qt: 0.286 to 1.004
SiO2 for all modes within 0.1 meV at q=0.5/nm: 5.06 nm
Neglected, at qt=0.5:
 metal gate behind 3.0 nm HfO2, max shift: 0.263 meV
 electron sheet at silicon surface, 1e+11 /cm2, max shift: 0.055 meV
 electron term / silicon permittivity: 0.086
 density making that ratio 1 (linear): 1.16e+12 /cm2
 2D degeneracy scale: 4.10e+12 /cm2
 rough linewidth 5.0 meV / smallest gap: 1.02
 SiO2 thicker by 0.1 nm, max shift: 0.324 meV
 strength factor at 1.5 nm depth: 0.223
 retardation, es*(w/cq)^2: 2.6e-05
every check passed
```
